\section*{The transverse-electric window of doped graphene between two oxide glasses}

A flat sheet of doped graphene fills the plane $z=0$. Two transparent, non-magnetic oxide glasses fill the half-spaces, with index $n_1$ for $z<0$ and $n_2$ for $z>0$, where $n_1\ge n_2$. Fields vary as $e^{i(qx-\omega t)}$ with $q,\omega>0$, and the electric field points along $y$. The electron charge is $-e$, the Fermi energy above the Dirac point is $\mu>0$, and the temperature is zero. We write
\begin{equation}
\Omega=\frac{\hbar\omega}{\mu},\quad k_0=\frac{\omega}{c},\quad \alpha=\frac{\mu_0ce^2}{4\pi\hbar},\quad \delta=\sqrt{n_1^2-n_2^2},\quad \kappa_j=\sqrt{q^2-n_j^2k_0^2}.
\end{equation}
A bound mode has $q>n_1k_0$, so that its field decays on both sides.

\textbf{The result.} An undamped transverse-electric (TE) mode exists exactly when
\begin{equation}
\Omega<2\quad\text{and}\quad f(\Omega)\equiv\ln\frac{2+\Omega}{2-\Omega}-\frac4\Omega>\frac{\delta}{\alpha}.
\label{result}
\end{equation}
For equal indices the window is $\Omega_0<\Omega<2$, with $f(\Omega_0)=0$ and $\Omega_0=1.667$. A mismatch raises the lower edge.

You will reach (\ref{result}) twice. Cover the text below each \textbf{Predict} line until you have an answer.

\section*{Route 1: absorption, causality and field matching}

\textbf{Step 1: absorption.} Near a Dirac point $H=v\,\boldsymbol\tau\cdot(\mathbf p+e\mathbf A)$, with Pauli matrices $\boldsymbol\tau$ and band energies $\pm\hbar vk$. A uniform field $E_0\cos\omega t$ along $y$ couples the bands through $\tau_y$. For $\mathbf k$ at angle $\theta$ to the $x$ axis, the squared interband matrix element of $\tau_y$ is $\cos^2\theta$, with angular mean $1/2$. The absorbing part of the perturbation has amplitude $evE_0/(2\omega)$. With two spins and two valleys, Fermi's golden rule gives the absorbed power per area
\begin{equation}
P=4\,\hbar\omega\,\frac{2\pi}{\hbar}\left(\frac{evE_0}{2\omega}\right)^2\frac12\int_0^\infty\frac{k\,dk}{2\pi}\,\delta_{\rm D}(2\hbar vk-\hbar\omega)=\frac{e^2E_0^2}{8\hbar},
\end{equation}
where $\delta_{\rm D}$ is the Dirac delta function and all final states are taken as empty. Setting $P=\tfrac12\,\mathrm{Re}\,\sigma\,E_0^2$ gives $\mathrm{Re}\,\sigma=\sigma_0=e^2/(4\hbar)$.

\textbf{Predict:} what does doping do to this absorption?

The final state has energy $\hbar\omega/2$. It is filled if $\hbar\omega<2\mu$, so interband absorption is zero for $\Omega<2$ and equals $\sigma_0$ for $\Omega>2$.

\textbf{Step 2: the interband reactive part.} Causality links the imaginary part to the absorption at other frequencies. The interband conductivity tends to $\sigma_0$ at high frequency in the Dirac model, so we apply the Kramers--Kronig relation to its difference from $\sigma_0$. For $\Omega<2$,
\begin{equation}
\mathrm{Im}\,\sigma_{\rm inter}=\frac{2\omega\sigma_0}{\pi}\,\mathrm P\!\!\int_0^{2\mu/\hbar}\frac{d\omega'}{\omega'^2-\omega^2}=-\frac{\sigma_0}{\pi}\ln\frac{2+\Omega}{2-\Omega}.
\end{equation}

\textbf{Step 3: the carriers.} A field $E$ moves every occupied $\mathbf k$ at the rate $-eE/\hbar$ along $y$. An element $d\theta$ of the Fermi circle therefore gains states at the rate $-4(eE/\hbar)\sin\theta\,k_F\,d\theta/(4\pi^2)$ per area, and each state carries the current $-ev\sin\theta$. Hence
\begin{equation}
\frac{dj}{dt}=\frac{e^2vk_F}{\pi\hbar}E=\frac{e^2\mu}{\pi\hbar^2}E,\qquad \sigma_{\rm intra}=\frac{ie^2\mu}{\pi\hbar^2\omega}=\frac{i\sigma_0}{\pi}\frac4\Omega .
\end{equation}
The two parts have opposite signs, and for $\Omega<2$ their sum is
\begin{equation}
\sigma=-\frac{i\sigma_0}{\pi}f(\Omega).
\label{sigma}
\end{equation}

\textbf{Step 4: matching.} Take $E_y\propto e^{\kappa_1z}$ below the sheet and $E_y\propto e^{-\kappa_2z}$ above it, with the same value at $z=0$. Faraday's law gives $H_x=(i/\mu_0\omega)\,\partial_zE_y$, and the jump $H_x(0^+)-H_x(0^-)$ equals the sheet current $\sigma E_y$. Therefore
\begin{equation}
\kappa_1+\kappa_2=i\mu_0\omega\sigma .
\label{match}
\end{equation}

\textbf{Predict:} which sign of $\mathrm{Im}\,\sigma$ allows a bound mode?

The left side is real and positive for a bound mode at real $q$ and $\omega$, so $\sigma$ must be purely imaginary with $\mathrm{Im}\,\sigma<0$. For $\Omega>2$ the right side has the imaginary part $\mu_0\omega\sigma_0\ne0$, so no undamped mode exists there. For $\Omega<2$, equation (\ref{sigma}) turns (\ref{match}) into
\begin{equation}
\kappa_1+\kappa_2=\alpha k_0f(\Omega).
\label{disp}
\end{equation}

\textbf{Predict:} what is the smallest value the left side can approach?

It grows with $q$, starting from $\delta k_0$ at $q=n_1k_0$, where $\kappa_1=0$. A bound solution thus exists if and only if $\alpha f>\delta$, which is (\ref{result}).

\textbf{Step 5: the decay constants.} Since $\kappa_2^2-\kappa_1^2=\delta^2k_0^2$, dividing by (\ref{disp}) gives $\kappa_2-\kappa_1$. Then
\begin{equation}
\kappa_{1}=\frac{k_0}{2}\left(\alpha f-\frac{\delta^2}{\alpha f}\right),\qquad
\kappa_{2}=\frac{k_0}{2}\left(\alpha f+\frac{\delta^2}{\alpha f}\right).
\label{kappas}
\end{equation}
For equal indices both decay lengths are $1/\kappa=\lambda/(\pi\alpha f)$, with vacuum wavelength $\lambda=2\pi/k_0$. At the cutoff of a mismatched pair, $1/\kappa_1$ diverges while $1/\kappa_2$ tends to $\lambda/(2\pi\delta)$.

\section*{Route 2: driven pairs and a sum of squares}

This route starts again from the Dirac Hamiltonian and works with the vector potential $A$ along $y$, where $E=i\omega A$. It asks for the current $j=\chi A$.

\textbf{Step 1: one pair of states.} At each $\mathbf k$ there is a lower state at $-\varepsilon$ and an upper state at $+\varepsilon$, with $\varepsilon=\hbar vk$. The perturbation is $evA\,\tau_y$ and the current operator is $-ev\,\tau_y$.

\textbf{Predict:} which pairs respond?

For $\varepsilon<\mu$ both states are full, the density matrix of the pair is the identity, and it commutes with the perturbation. Such a pair gives no current. For $\varepsilon>\mu$ the lower state alone is full, $\rho_0=\mathrm{diag}(0,1)$ in the order (upper, lower). The first-order equation $\hbar\omega\rho_1=[H_0,\rho_1]+[evA\tau_y,\rho_0]$ has the elements
\begin{equation}
(\rho_1)_{+-}=-\frac{evA\,(\tau_y)_{+-}}{2\varepsilon-\hbar\omega},\qquad
(\rho_1)_{-+}=-\frac{evA\,(\tau_y)_{-+}}{2\varepsilon+\hbar\omega}.
\end{equation}
With $|(\tau_y)_{+-}|^2=\cos^2\theta$ the current of the pair is
\begin{equation}
j_{\mathbf k}=e^2v^2A\cos^2\theta\,\frac{4\varepsilon}{4\varepsilon^2-\hbar^2\omega^2}.
\end{equation}

\textbf{Step 2: all pairs.} Summing over angle, spin and valley up to a band cutoff $\Lambda$ gives
\begin{equation}
\chi_\Lambda=\frac{e^2}{\pi\hbar^2}\int_\mu^\Lambda\frac{4\varepsilon^2\,d\varepsilon}{4\varepsilon^2-\hbar^2\omega^2}.
\end{equation}

\textbf{Predict:} this grows with $\Lambda$. Which physical requirement removes the growth?

In an undoped sheet a constant uniform $A$ merely relabels the states of a filled lattice band, so it drives no current. Yet at $\mu=\omega=0$ the formula gives $e^2\Lambda/(\pi\hbar^2)$. We take the missing lattice contribution to be independent of $\mu$ and $\omega$, so it is minus this value. Adding it and letting $\Lambda\to\infty$, we find for $\Omega<2$
\begin{equation}
\chi=\frac{e^2}{\pi\hbar^2}\left[-\mu+\int_\mu^\infty\frac{\hbar^2\omega^2\,d\varepsilon}{4\varepsilon^2-\hbar^2\omega^2}\right]
=\frac{e^2\mu}{\pi\hbar^2}\left[\frac\Omega4\ln\frac{2+\Omega}{2-\Omega}-1\right].
\label{chi}
\end{equation}
The bracket is $\Omega f/4$, so $g\equiv\mu_0\chi=\alpha k_0f(\Omega)$.

For $\Omega>2$ the pairs with $2\varepsilon=\hbar\omega$ are resonant and absorb energy, so a mode with $A(0)\ne0$ is damped.

\textbf{Step 3: a well problem.} The wave equation at fixed $\omega$ is
\begin{equation}
-A''-n^2(z)k_0^2A-g\,\delta_{\rm D}(z)A=-q^2A .
\label{well}
\end{equation}
A positive $g$ acts as an attractive well. Multiply by a real $A$ that decays on both sides, integrate, and collect the terms on one side:
\begin{equation}
F_q[A]=\int_{-\infty}^0(A'^2+\kappa_1^2A^2)\,dz+\int_0^\infty(A'^2+\kappa_2^2A^2)\,dz-gA(0)^2 .
\end{equation}
Every mode has $F_q=0$.

\textbf{Predict:} how can you bound $F_q$ without solving (\ref{well})?

Complete the squares. The cross terms are total derivatives and leave boundary values at $z=0$:
\begin{equation}
F_q=\int_{-\infty}^0(A'-\kappa_1A)^2dz+\int_0^\infty(A'+\kappa_2A)^2dz+(\kappa_1+\kappa_2-g)A(0)^2 .
\label{squares}
\end{equation}
If $A(0)=0$, then $F_q=0$ makes both squares vanish and $A$ is zero everywhere. So every mode has $A(0)\ne0$.

\textbf{Step 4: the verdict.} Suppose $g\le\delta k_0$. For every $q>n_1k_0$ the sum $\kappa_1+\kappa_2$ exceeds $\delta k_0$, so $F_q>0$ for every non-zero $A$, and no mode exists. Suppose instead $g>\delta k_0$. Then some $q>n_1k_0$ satisfies $\kappa_1+\kappa_2=g$. For this $q$ the functional is never negative, and it is zero for $A'=\kappa_1A$ below and $A'=-\kappa_2A$ above the sheet. That $A$ is a minimum, hence stationary, and it solves (\ref{well}). The condition $g>\delta k_0$ is $\alpha f>\delta$, which is (\ref{result}) again.

\section*{Put numbers to the cutoff}

The derivative $f'(\Omega)=16/[\Omega^2(4-\Omega^2)]$ is positive for $0<\Omega<2$, and $f$ diverges as $\Omega\to2$. Each mismatch therefore has one cutoff $\Omega_c$, with $f(\Omega_c)=\delta/\alpha$. Rearranged,
\begin{equation}
2-\Omega_c=(2+\Omega_c)\,e^{-4/\Omega_c-\delta/\alpha}<4\,e^{-2-\delta/\alpha}.
\end{equation}

\textbf{Predict:} does the window close at a finite mismatch?

In this model it does not, but its width is bounded by an exponential in $\delta/\alpha$. For a model pair take the assumed index $n_2=1.45$ and $n_1=n_2+m\times10^{-6}$, with the assumed values of $m$ in the table.

\begin{center}
\begin{tabular}{cccc}
$m$ & $\delta/\alpha$ & $\Omega_c$ & $2-\Omega_c$\\ \hline
0 & 0 & 1.667 & 0.333\\
1 & 0.233 & 1.715 & 0.285\\
10 & 0.738 & 1.802 & 0.198\\
100 & 2.33 & 1.951 & 0.0493
\end{tabular}
\end{center}

Now assume $\mu=0.4$ eV and work at $\Omega=1.9$, where $\lambda=1.63$ micrometres. With equal indices the decay length is 45.7 micrometres on each side.

\textbf{Predict:} for $m=10$, on which side does the field reach farther?

By (\ref{kappas}) it reaches farther into the glass of higher index: 58.9 micrometres there, against 37.3 micrometres on the other side.

\section*{What each route assumes}

\textbf{Both routes} assume zero temperature, independent electrons without collisions, linear Dirac bands with two spins and two valleys, linear response, and a sheet conductivity independent of $q$. The glasses are lossless half-spaces with real indices.

\textbf{Route 1} also assumes the golden rule for absorption, the acceleration of the Fermi circle, a causal response, and the limit $\sigma_0$ at high frequency. Its matching condition holds for complex $\sigma$ too.

\textbf{Route 2} also assumes that a constant vector potential drives no current in an undoped lattice, and that the missing lattice term depends on neither $\mu$ nor $\omega$. Its sum of squares needs a real $\chi$, hence $\Omega<2$. It uses neither the Kramers--Kronig relation nor a separate carrier term.